# Counting equivalent orientations of a threefold layer on a sixfold surface: a program that tests the result

```python
"""
Result under test: an aligned layer of point group C3v on a surface of point
group C6v has |G|/|H| = 2 orientations of equal energy, 60 degrees apart.
G: point group of the surface; H: elements of G that leave the layer unchanged
up to a translation. Each left coset gH is one orientation of the layer.
Groups are found by moving atoms; energies are explicit sums over atom pairs.
Lengths in angstrom, energies in eV, angles in degrees.
"""
import numpy as np
from scipy.spatial.distance import cdist
from scipy import constants

A_SUB, A_LAY = 2.5, 3.2            # lattice constants
Z_LOW, Z_MID, Z_TOP = 3.4, 5.0, 6.6  # heights of the three layer planes
DEPTH, SIGMA, CUT = 0.01, 3.4, 10.0  # Lennard-Jones pair parameters
TEMPERATURE = 1000.0               # K
STIFFNESS = 10.0                   # eV/angstrom^2, round bond stiffness
CONTRAST = 0.2                     # relative difference of sublattice depths
KT = constants.k * TEMPERATURE / constants.e


def rotation(deg):
    c, s = np.cos(np.radians(deg)), np.sin(np.radians(deg))
    return np.array([[c, -s], [s, c]])


def cell(a):
    return a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])


def disc(a, basis, radius):
    """Atoms (x, y, third coordinate) of a hexagonal crystal inside a disc."""
    n = int(radius / a * 1.3) + 3
    ij = np.array([(i, j) for i in range(-n, n + 1) for j in range(-n, n + 1)])
    sites = ij @ cell(a)
    parts = [np.column_stack([sites + np.array(b[:2]),
                              np.full(len(sites), b[2])]) for b in basis]
    atoms = np.vstack(parts)
    return atoms[np.hypot(atoms[:, 0], atoms[:, 1]) < radius]


def move(op, atoms):
    return np.column_stack([atoms[:, :2] @ op.T, atoms[:, 2]])


def same(p, q):
    return len(p) == len(q) and cdist(p, q).min(axis=1).max() < 1e-6


# ---------- symmetry groups, cosets and distinct images ----------
OPS = [rotation(5 * k) @ np.diag([1.0, m]) for m in (1, -1) for k in range(72)]


def index_of(op):
    return int(np.argmin([np.abs(op - q).max() for q in OPS]))


def analyse(surface, layer):
    group = [k for k in range(len(OPS)) if same(move(OPS[k], surface), surface)]
    images = {g: move(OPS[g], layer) for g in group}
    common = [g for g in group if same(images[g], layer)]
    coset = {g: frozenset(index_of(OPS[g] @ OPS[h]) for h in common)
             for g in group}
    for g in group:
        for k in group:
            assert same(images[g], images[k]) == (coset[g] == coset[k])
    distinct = []
    for g in group:
        if not any(same(images[g], d) for d in distinct):
            distinct.append(images[g])
    assert len(distinct) == len(set(coset.values()))
    assert len(distinct) * len(common) == len(group)
    return len(group), len(common), distinct


d_sub = A_SUB / np.sqrt(3)
sixfold = disc(A_SUB, [(0, d_sub, 0), (0, -d_sub, 0)], 2.2 * A_SUB)
threefold = disc(A_SUB, [(0, d_sub, 0), (0, -d_sub, 1)], 2.2 * A_SUB)
third = cell(A_LAY).sum(axis=0) / 3
layer_basis = [(0, 0, Z_MID), (-third[0], -third[1], Z_LOW),
               (-third[0], -third[1], Z_TOP)]
layer = disc(A_LAY, layer_basis, 2.2 * A_LAY)
off = [rotation(10 + 120 * k) @ np.array([0.3 * A_LAY, 0]) for k in range(3)]
chiral = disc(A_LAY, layer_basis + [(v[0], v[1], 8.0) for v in off],
              2.2 * A_LAY)
cases = [("aligned at 0 deg, sixfold surface", sixfold, layer, 2),
         ("aligned at 30 deg, sixfold surface", sixfold,
          move(rotation(30), layer), 2),
         ("twisted by 10 deg, sixfold surface", sixfold,
          move(rotation(10), layer), 4),
         ("layer without mirrors, sixfold surface", sixfold, chiral, 4),
         ("aligned at 0 deg, threefold surface", threefold, layer, 1)]
print("Orders of G and H, and number of distinct orientations:")
for name, surface, film, expected in cases:
    order_g, order_h, distinct = analyse(surface, film)
    assert len(distinct) == expected
    print(f"  {name}: |G|={order_g}, |H|={order_h}, variants={len(distinct)}")

_, _, pair = analyse(sixfold, layer)
other = [p for p in pair if not same(p, layer)][0]
matches = [t for t in range(0, 360, 5) if same(move(rotation(t), layer), other)]
assert matches == [60, 180, 300]
print("Turns taking one orientation to the other (deg):", matches)
lattice = disc(A_LAY, [(0, 0, 0)], 2.2 * A_LAY)
assert same(move(rotation(60), lattice), lattice)
assert not same(move(rotation(60), layer), layer)

# ---------- triangular island on a honeycomb surface ----------
n_side = 7
low = np.array([(i, j) for i in range(n_side) for j in range(n_side - i)])
mid = np.array([(i, j) for i in range(n_side - 1)
                for j in range(n_side - 1 - i)])
xy_low, xy_mid = low @ cell(A_LAY), mid @ cell(A_LAY) + third
centre = xy_low.mean(axis=0)
island = np.vstack([
    np.column_stack([xy_low - centre, np.full(len(low), Z_LOW)]),
    np.column_stack([xy_low - centre, np.full(len(low), Z_TOP)]),
    np.column_stack([xy_mid - centre, np.full(len(mid), Z_MID)])])
assert same(move(rotation(120), island), island)

up = disc(A_SUB, [(0, d_sub, 0)], 27.0)
down = disc(A_SUB, [(0, -d_sub, 0)], 27.0)
substrate = np.vstack([up, down])
equal = np.ones(len(substrate))
unequal = np.concatenate([np.full(len(up), 1 + CONTRAST / 2),
                          np.full(len(down), 1 - CONTRAST / 2)])
s6_cut = (SIGMA / CUT) ** 6
V_CUT = 4 * DEPTH * (s6_cut ** 2 - s6_cut)


def energy(atoms, fixed, weights, shift):
    moved = atoms + np.array([shift[0], shift[1], 0.0])
    r2 = np.maximum(cdist(moved, fixed, "sqeuclidean"), 1.0)
    q = SIGMA ** 2 / r2
    s6 = q * q * q
    v = np.where(r2 < CUT ** 2, 4 * DEPTH * (s6 * s6 - s6) - V_CUT, 0.0)
    return float((v @ weights).sum())


n_grid = 12
registries = np.array([(i, j) for i in range(n_grid)
                       for j in range(n_grid)]) / n_grid @ cell(A_SUB)


def lowest(deg, weights):
    turned = move(rotation(deg), island)
    return min(energy(turned, substrate, weights, t) for t in registries)


angles = [-10, 0, 10, 30, 50, 60, 70, 90]
e_min = {t: lowest(t, equal) for t in angles}
for t in (-10, 0, 10, 30):
    assert abs(e_min[t + 60] - e_min[t]) < 1e-8
assert abs(e_min[10] - e_min[-10]) < 1e-8
assert abs(e_min[30] - e_min[0]) > 1e-4
assert abs(e_min[10] - e_min[0]) > 1e-4

t0 = np.array([0.6, 0.7])
turned60 = move(rotation(60), island)
e_start = energy(island, substrate, equal, t0)
e_carried = energy(turned60, substrate, equal, rotation(60) @ t0)
e_kept = energy(turned60, substrate, equal, t0)
assert abs(e_carried - e_start) < 1e-8
assert abs(e_kept - e_start) > 1e-4

side = (n_side - 1) * A_LAY
print(f"Lattice constants, surface and layer: {A_SUB}, {A_LAY} angstrom")
print(f"Heights of layer planes: {Z_LOW}, {Z_MID}, {Z_TOP} angstrom")
print(f"Pair depth {DEPTH} eV, sigma {SIGMA} angstrom, cutoff {CUT} angstrom")
print(f"Island: {len(island)} atoms, side {side:.1f} angstrom"
      f" = {side / 10:.2f} nm")
print(f"Registry grid: {n_grid} x {n_grid} points per surface cell")
print(f"Lowest island energy at 0 deg: {e_min[0]:.5f} eV")
print("Lowest energy relative to 0 deg:")
for t in angles:
    print(f"  twist {t:4d} deg: {1 * (e_min[t] - e_min[0]) + 0.0:9.5f} eV")
print(f"Fixed registry test, shift {t0[0]}, {t0[1]} angstrom:")
print(f"  turned 60 deg, shift turned too: change"
      f" {abs(e_carried - e_start):.5f} eV (magnitude)")
print(f"  turned 60 deg, shift kept: change {e_kept - e_start:.5f} eV")

# ---------- neglected effect: threefold asymmetry of the surface ----------
split3 = lowest(60, unequal) - lowest(0, unequal)
assert abs(split3) > 1e-4
print(f"Thermal energy at {TEMPERATURE:.0f} K: {KT:.5f} eV")
print(f"Sublattice contrast {CONTRAST:.0%}: E(60)-E(0) = {split3:.5f} eV,"
      f" {abs(split3) / KT:.4f} of kT")

# ---------- neglected effect: a straight step beside the island ----------
terrace = substrate + np.array([0.0, 0.0, Z_LOW])
zigzag = terrace[terrace[:, 1] < -0.1]
armchair = terrace[terrace[:, 0] < -0.1]


def step_binding(deg, step, along, across, period):
    turned = move(rotation(deg), island)
    ones = np.ones(len(step))
    best = 0.0
    for distance in np.arange(7.0, 17.0, 0.1):
        for k in range(10):
            shift = np.zeros(2)
            shift[across], shift[along] = distance, k * period / 10
            best = min(best, energy(turned, step, ones, shift))
    return best


zig = [step_binding(t, zigzag, 0, 1, A_SUB) for t in (0, 60)]
arm = [step_binding(t, armchair, 1, 0, np.sqrt(3) * A_SUB) for t in (0, 60)]
gain = zig[1] - zig[0]
assert gain > 0.02
assert arm[0] < -1e-3 and abs(arm[1] - arm[0]) < 1e-8
print(f"Zigzag step binding, 0 deg (flat side to step): {zig[0]:.4f} eV")
print(f"Zigzag step binding, 60 deg (corner to step): {zig[1]:.4f} eV")
print(f"Preference for 0 deg at zigzag step with these island edges: {gain:.4f} eV"
      f" = {gain / KT:.2f} kT")
print(f"Boltzmann factor of the two lowest energies there: {np.exp(gain / KT):.1f}")
print(f"Armchair step binding, 0 and 60 deg: {arm[0]:.4f}, {arm[1]:.4f} eV")

# ---------- neglected effect: lateral relaxation of a low-plane atom ----------
atom = np.array([[0.0, 0.0, Z_LOW]])
h = 0.01
forces = []
for t in registries:
    grad = [(energy(atom, substrate, equal, t + h * e)
             - energy(atom, substrate, equal, t - h * e)) / (2 * h)
            for e in np.eye(2)]
    forces.append(np.hypot(*grad))
f_max = max(forces)
assert f_max / STIFFNESS < 0.05 * A_LAY
print(f"Largest lateral force on a low-plane atom at the grid points: {f_max:.5f} eV/angstrom")
print(f"Bond stiffness taken: {STIFFNESS} eV/angstrom^2")
print(f"Resulting displacement: {f_max / STIFFNESS:.6f} angstrom")
print("no test failed")
```

Running it gives:

```
Orders of G and H, and number of distinct orientations:
  aligned at 0 deg, sixfold surface: |G|=12, |H|=6, variants=2
  aligned at 30 deg, sixfold surface: |G|=12, |H|=6, variants=2
  twisted by 10 deg, sixfold surface: |G|=12, |H|=3, variants=4
  layer without mirrors, sixfold surface: |G|=12, |H|=3, variants=4
  aligned at 0 deg, threefold surface: |G|=6, |H|=6, variants=1
Turns taking one orientation to the other (deg): [60, 180, 300]
Lattice constants, surface and layer: 2.5, 3.2 angstrom
Heights of layer planes: 3.4, 5.0, 6.6 angstrom
Pair depth 0.01 eV, sigma 3.4 angstrom, cutoff 10.0 angstrom
Island: 77 atoms, side 19.2 angstrom = 1.92 nm
Registry grid: 12 x 12 points per surface cell
Lowest island energy at 0 deg: -5.52715 eV
Lowest energy relative to 0 deg:
  twist  -10 deg:   0.01422 eV
  twist    0 deg:   0.00000 eV
  twist   10 deg:   0.01422 eV
  twist   30 deg:   0.01439 eV
  twist   50 deg:   0.01422 eV
  twist   60 deg:  -0.00000 eV
  twist   70 deg:   0.01422 eV
  twist   90 deg:   0.01439 eV
Fixed registry test, shift 0.6, 0.7 angstrom:
  turned 60 deg, shift turned too: change 0.00000 eV (magnitude)
  turned 60 deg, shift kept: change 0.00341 eV
Thermal energy at 1000 K: 0.08617 eV
Sublattice contrast 20%: E(60)-E(0) = -0.00449 eV, 0.0521 of kT
Zigzag step binding, 0 deg (flat side to step): -0.6662 eV
Zigzag step binding, 60 deg (corner to step): -0.0992 eV
Preference for 0 deg at zigzag step with these island edges: 0.5669 eV = 6.58 kT
Boltzmann factor of the two lowest energies there: 719.9
Armchair step binding, 0 and 60 deg: -0.1277, -0.1277 eV
Largest lateral force on a low-plane atom at the grid points: 0.00724 eV/angstrom
Bond stiffness taken: 10.0 eV/angstrom^2
Resulting displacement: 0.000724 angstrom
no test failed
```
